# Tip-induced band bending and the apparent tunnelling gap of n-GaAs: verification in Python

```python
"""Tip-induced band bending on n-GaAs and the apparent tunnelling gap.

Result under test (Gaussian units, energies in eV, lengths in nm):
  full depletion, planar tip:  phi = (sqrt(U+V0) - sqrt(V0))**2,
                               V0 = 2 pi e^2 N eps d^2
  degenerate electrons:        D^2 = 4 V0 G(phi),
                               G = phi + (2 mu/5)[(1-phi/mu)_+^(5/2) - 1]
  apparent gap = Eg + phi_c - phi_v
phi: upward band bending at the surface; U: total electron-energy difference
between tip and sample (bias plus contact potential); D: part of U that drops
in the vacuum; N: donor density; mu: bulk Fermi energy above the band edge;
d: vacuum gap; phi_c, phi_v: bending when the tip Fermi level meets the
surface conduction or valence edge.
The closed forms are compared with a finite-volume Poisson solver.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import splu
from scipy.special import expit

# Rough typical material values and chosen geometry
EPS, MASS, GAP, AFFINITY = 12.5, 0.067, 1.52, 4.07
TIP_WORK, DIST, RADIUS, BIAS = 4.5, 1.0, 20.0, 1.0
DENSITY = {"1e17": 1e-4, "1e19": 1e-2}            # nm^-3

E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # e^2 in eV nm
KIN = const.hbar**2 / (2 * MASS * const.m_e) / const.e * 1e18  # hbar^2/2m*
KB = const.k / const.e
D_C = TIP_WORK - AFFINITY
D_V = D_C - GAP


def fermi_energy(n):
    return KIN * (3 * np.pi**2 * n) ** (2 / 3)


def v_zero(n):
    return 2 * np.pi * E2 * n * EPS * DIST**2


def depletion_bending(u, n):
    return (np.sqrt(u + v_zero(n)) - np.sqrt(v_zero(n))) ** 2


def screening_integral(phi, mu):
    return phi + 0.4 * mu * (max(1 - phi / mu, 0.0) ** 2.5 - 1)


def planar_edge(drop, n):
    mu, target = fermi_energy(n), drop**2 / (4 * v_zero(n))
    lo, hi = (0.0, target + mu) if drop > 0 else (-5.0, 0.0)
    return brentq(lambda p: screening_integral(p, mu) - target, lo, hi)


def planar_bias(u, n):
    mu = fermi_energy(n)
    return brentq(lambda p: (u - p) ** 2
                  - 4 * v_zero(n) * screening_integral(p, mu), 0.0, u)


def faces(step, flat, growth, length):
    f = list(step * np.arange(int(round(flat / step)) + 1))
    while f[-1] < length:
        step *= growth
        f.append(f[-1] + step)
    return np.array(f)


def tip_distance(shape, r, z, radius, half_angle):
    """Signed distance to the tip surface, positive outside the tip."""
    if shape == "plane":
        return DIST - z
    y = z - radius - DIST
    sphere = np.hypot(r, y) - radius
    if shape == "sphere":
        return sphere
    s, c = np.sin(half_angle), np.cos(half_angle)
    return np.where(r * s + y * c > 0, r * c - y * s - radius, sphere)


def poisson(shape, n, mu, drive, aligned, scale=1.0, radius=RADIUS,
            half_angle=np.radians(15), length=3000.0):
    """Nonlinear Poisson solution in cylindrical cells.

    aligned=0: U = drive.  aligned=1: U = drive + surface bending, that is,
    the vacuum drop on the axis is held at drive.
    Returns surface bending, U, and the tunnelling exponent along the axis.
    """
    up = faces(0.1 * scale, 2.0, 1 + 0.15 * scale, length)
    down = faces(0.2 * scale, 0.0, 1 + 0.15 * scale, length)
    zf = np.concatenate([-down[::-1], up[1:]])
    plane = shape == "plane"
    rf = (np.array([0.0, 1.0]) if plane
          else faces(0.5 * scale, 5.0, 1 + 0.15 * scale, length))
    zc, rc = (zf[1:] + zf[:-1]) / 2, (rf[1:] + rf[:-1]) / 2
    dz, dr = np.diff(zf), np.diff(rf)
    z, r = np.meshgrid(zc, rc, indexing="ij")
    eps = np.where(z < 0, EPS, 1.0)
    dist = tip_distance(shape, r, z, radius, half_angle).ravel()
    free = dist > 0
    cell = np.arange(z.size).reshape(z.shape)
    diag, tip = np.zeros(z.size), np.zeros(z.size)
    rows, cols, vals = [], [], []

    def link(a, b, g):
        a, b, g = a.ravel(), b.ravel(), g.ravel()
        m = free[a] & free[b]
        rows.extend([a[m], b[m]])
        cols.extend([b[m], a[m]])
        vals.extend([-g[m], -g[m]])
        np.add.at(diag, a[m], g[m])
        np.add.at(diag, b[m], g[m])
        for p, q in ((a, b), (b, a)):
            m = free[p] & ~free[q]
            part = dist[p[m]] / (dist[p[m]] - dist[q[m]])
            np.add.at(diag, p[m], g[m] / part)
            np.add.at(tip, p[m], g[m] / part)

    area = np.diff(rf**2) / 2
    half = dz[:, None] / 2 / eps
    link(cell[:-1], cell[1:], area[None, :] / (half[:-1] + half[1:]))
    link(cell[:, :-1], cell[:, 1:], rf[1:-1][None, :] * dz[:, None]
         * eps[:, :-1] / np.diff(rc)[None, :])
    diag[cell[0]] += EPS * area / (dz[0] / 2)
    diag[cell[-1]] += area / (dz[-1] / 2)
    if not plane:
        diag[cell[:, -1]] += eps[:, -1] * rf[-1] * dz / (dr[-1] / 2)
    off = coo_matrix((np.concatenate(vals),
                      (np.concatenate(rows), np.concatenate(cols))),
                     shape=(z.size, z.size))
    keep = np.flatnonzero(free)
    matrix = (off.tocsr() + diags(diag).tocsr())[keep][:, keep]
    tip = tip[keep]
    charge = (4 * np.pi * E2 * n * area[None, :] * dz[:, None]
              * (z < 0)).ravel()[keep]
    last = len(down) - 2                     # topmost semiconductor layer
    weight = np.zeros(z.size)
    g_s, g_v = EPS / dz[last], 1 / dz[last + 1]
    weight[cell[last, 0]] = g_s / (g_s + g_v)
    weight[cell[last + 1, 0]] = g_v / (g_s + g_v)
    weight = weight[keep]

    phi = np.zeros(len(keep))
    for _ in range(300):
        u = drive + aligned * (weight @ phi)
        filled = np.maximum(1 - phi / mu, 0.0)
        residual = matrix @ phi - tip * u + charge * (1 - filled**1.5)
        jac = matrix + diags(charge * 1.5 * np.sqrt(filled) / mu)
        lu = splu(jac.tocsc(), permc_spec="MMD_AT_PLUS_A")
        p = lu.solve(-residual)
        if aligned:
            q = lu.solve(tip)
            p = p + q * (weight @ p) / (1 - weight @ q)
        phi = phi + p
        if np.max(np.abs(p)) < 1e-7:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    full = np.zeros(z.size)
    full[keep] = phi
    axis = np.maximum(full[cell[:last + 1, 0]], 0.0)
    exponent = 2 * np.sum(np.sqrt(axis / KIN) * dz[:last + 1])
    surface = weight @ phi
    return surface, drive + aligned * surface, exponent


def undoped_fraction(radius):
    """phi/U below a sphere over an undoped dielectric, by image charges."""
    beta, centre = (EPS - 1) / (EPS + 1), radius + DIST
    q, height, total = radius, centre, 0.0
    for _ in range(500):
        total += q / height
        span = centre + height
        q, height = beta * q * radius / span, centre - radius**2 / span
    return 2 / (EPS + 1) * total


def fermi_integral(j, eta):
    t = np.linspace(0, np.sqrt(max(eta, 0) + 40), 8001)
    return simpson(2 * t ** (2 * j + 1) * expit(eta - t * t), x=t)


def thermal_edge(drop, n, temperature):
    """Planar bending at edge alignment with Fermi-Dirac electrons."""
    kt, mu = KB * temperature, fermi_energy(n)
    eta = brentq(lambda x: fermi_integral(0.5, x)
                 - (mu / kt) ** 1.5 / 1.5, -15, 300)
    base, norm = fermi_integral(1.5, eta), fermi_integral(0.5, eta)
    target = drop**2 / (4 * v_zero(n))

    def balance(p):
        return (p + kt / 1.5 * (fermi_integral(1.5, eta - p / kt) - base)
                / norm - target)
    lo, hi = (0.0, target + mu + 5 * kt) if drop > 0 else (-3.0, 0.0)
    return brentq(balance, lo, hi)


def nonparabolic_valence(n):
    """Planar accumulation bending with k^2 ~ E(1 + alpha E)."""
    alpha, mu = (1 - MASS) ** 2 / GAP, fermi_energy(n)
    mu_np = (np.sqrt(1 + 4 * alpha * mu) - 1) / (2 * alpha)

    def excess(t):
        e = mu_np + t
        return (e * (1 + alpha * e) / mu) ** 1.5 - 1
    target = D_V**2 / (4 * v_zero(n))
    return -brentq(lambda a: quad(excess, 0, a)[0] - target, 0, 3)


# --- depletion law and capacitance ratio against the Poisson solver ---
n17 = DENSITY["1e17"]
u_test, du, cold = 1.4, 0.02, 1e-3     # tiny Fermi energy: full depletion
num = [poisson("plane", n17, cold, u, 0, 0.25)[0]
       for u in (u_test - du, u_test, u_test + du)]
phi_test = depletion_bending(u_test, n17)
assert abs(num[1] / phi_test - 1) < 0.01
width = np.sqrt(EPS * phi_test / (2 * np.pi * E2 * n17))
c_vac, c_dep = 1 / (4 * np.pi * DIST), EPS / (4 * np.pi * width)
assert abs((num[2] - num[0]) / (2 * du) / (c_vac / (c_vac + c_dep)) - 1) < 0.01
assert abs(num[1] / u_test / (c_vac / (c_vac + 2 * c_dep)) - 1) < 0.01

# --- image series against the solver without doping (mesh error ~ percent) ---
fraction = undoped_fraction(RADIUS)
fraction_num = poisson("sphere", 0.0, 1.0, 1.0, 0)[0]
assert abs(fraction_num / fraction - 1) < 0.03

print(f"inputs: eps {EPS}, m*/m {MASS}, Eg {GAP} eV, affinity {AFFINITY} eV")
print(f"tip: work function {TIP_WORK} eV, R {RADIUS} nm, gap d {DIST} nm")
print(f"vacuum drop at edges: D_c {D_C:.3f} eV, D_v {D_V:.3f} eV")
to_uf = 4 * np.pi * const.epsilon_0 * 1e9 * 100   # nm^-1 to uF/cm^2
print(f"vacuum capacitance {c_vac * to_uf:.3f} uF/cm2")
print(f"undoped sphere phi/U: images {fraction:.4f}, solver {fraction_num:.4f}")
bound_c = fraction / (1 - fraction) * D_C
bound_v = fraction / (1 - fraction) * D_V
print(f"undoped-sphere bounds: phi_c {bound_c:.3f} eV, phi_v {bound_v:.3f} eV")

sphere_c = {}
for name, n in DENSITY.items():
    mu, v0 = fermi_energy(n), v_zero(n)
    u = BIAS + D_C + mu
    dep = depletion_bending(u, n)
    w = np.sqrt(EPS * dep / (2 * np.pi * E2 * n))
    cs = EPS / (4 * np.pi * w)
    flat = planar_bias(u, n)
    assert abs(poisson("plane", n, mu, u, 0, 0.25)[0] / flat - 1) < 0.01
    ball = poisson("sphere", n, mu, u, 0)[0]
    assert ball < 1.01 * flat and ball < 1.03 * fraction * u

    dep_c = D_C**2 / (4 * v0)
    root = brentq(lambda x: x - depletion_bending(x, n) - D_C, D_C, 50)
    assert abs(root - D_C - dep_c) < 1e-8
    pc, pv = planar_edge(D_C, n), planar_edge(D_V, n)
    for drop, value in ((D_C, pc), (D_V, pv)):
        check = poisson("plane", n, mu, drop, 1, 0.25)[0]
        assert abs(check / value - 1) < 0.01
    sc, _, leak = poisson("sphere", n, mu, D_C, 1)
    sv = poisson("sphere", n, mu, D_V, 1)[0]
    assert 0 < sc < 1.01 * pc and sc < 1.03 * bound_c
    assert 0 < -sv < -1.01 * pv and -sv < -1.03 * bound_v
    assert sc < GAP + mu                  # no inversion at the conduction edge
    coarse = (poisson("sphere", n, mu, D_C, 1, 1.5)[0]
              - poisson("sphere", n, mu, D_V, 1, 1.5)[0])
    shift = coarse - (sc - sv)
    assert abs(shift) < 0.03
    sphere_c[name] = sc

    print(f"--- N = {name} cm^-3: mu {mu:.4f} eV, V0 {v0:.4f} eV")
    print(f"at +{BIAS} V: U {u:.3f} eV, depletion phi {dep:.3f} eV, W {w:.1f} nm")
    print(f"  C_s {cs * to_uf:.3f} uF/cm2, phi/U {dep / u:.3f}, "
          f"dphi/dU {c_vac / (c_vac + cs):.3f}")
    print(f"  planar degenerate phi {flat:.3f} eV, sphere phi {ball:.3f} eV")
    print(f"conduction edge phi_c: depletion {dep_c:.3f}, "
          f"planar {pc:.3f}, sphere {sc:.3f} eV")
    print(f"  planar depletion phi_c/(Eg+mu) {dep_c / (GAP + mu):.2f}")
    print(f"valence edge phi_v: planar {pv:.3f}, sphere {sv:.3f} eV")
    print(f"edge biases, sphere: {sc - mu:.3f} V and {sv - mu - GAP:.3f} V")
    print(f"gap excess: planar {pc - pv:.3f} eV, sphere {sc - sv:.3f} eV")
    print(f"apparent gap, sphere {GAP + sc - sv:.3f} eV")
    print(f"  coarser-mesh shift of excess {shift * 1000:.1f} meV")
    print(f"  tunnelling exponent of bent layer {leak:.2f}, "
          f"exp(-) {np.exp(-leak):.1e}")
    print(f"  300 K planar: phi_c {thermal_edge(D_C, n, 300):.3f}, "
          f"phi_v {thermal_edge(D_V, n, 300):.3f} eV")
    print(f"  nonparabolic planar phi_v {nonparabolic_valence(n):.3f} eV")
    kf = (3 * np.pi**2 * n) ** (1 / 3)
    print(f"  exchange lowering of band edge "
          f"{2 * E2 * kf / (np.pi * EPS) * 1000:.0f} meV")
    print(f"  mean donor spacing {n ** (-1 / 3):.1f} nm")

# --- low-temperature limit of the thermal formula ---
n19 = DENSITY["1e19"]
for drop in (D_C, D_V):
    assert abs(thermal_edge(drop, n19, 30) / planar_edge(drop, n19) - 1) < 0.01

# --- tip shape at the lower doping ---
mu17 = fermi_energy(n17)
small = poisson("sphere", n17, mu17, D_C, 1, radius=10.0)[0]
large = poisson("sphere", n17, mu17, D_C, 1, radius=50.0)[0]
cone = poisson("cone", n17, mu17, D_C, 1)[0]
assert small < sphere_c["1e17"] < large
assert cone > sphere_c["1e17"]
print("--- neglected effects, 1e17 cm^-3 unless stated")
print(f"phi_c for R = 10 nm {small:.3f} eV, R = 50 nm {large:.3f} eV")
print(f"phi_c with conical shank (half-angle 15 deg) {cone:.3f} eV")

# --- one-subband variational estimate of the accumulation layer ---
sheet = -D_V / (4 * np.pi * E2 * DIST)
field = -D_V / (EPS * DIST)
overlap = quad(lambda x: (np.exp(-x) * (1 + x + x * x / 2)) ** 2, 0, 60)[0]
b = (field * overlap / KIN) ** (1 / 3)
level = KIN * b * b / 4 + field * overlap / b
filling = 2 * np.pi * KIN * sheet
print(f"accumulated sheet density (planar) {sheet * 1e14:.2e} cm^-2")
print(f"surface field at valence edge (planar) {field * 10:.2f} MV/cm")
print(f"one-subband level {level:.3f} eV, filling {filling:.3f} eV")
print(f"one-subband phi_v {-(level + filling - mu17):.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
inputs: eps 12.5, m*/m 0.067, Eg 1.52 eV, affinity 4.07 eV
tip: work function 4.5 eV, R 20.0 nm, gap d 1.0 nm
vacuum drop at edges: D_c 0.430 eV, D_v -1.090 eV
vacuum capacitance 0.885 uF/cm2
undoped sphere phi/U: images 0.4499, solver 0.4493
undoped-sphere bounds: phi_c 0.352 eV, phi_v -0.892 eV
--- N = 1e17 cm^-3: mu 0.0117 eV, V0 0.0113 eV
at +1.0 V: U 1.442 eV, depletion phi 1.208 eV, W 129.2 nm
  C_s 0.086 uF/cm2, phi/U 0.838, dphi/dU 0.912
  planar degenerate phi 1.208 eV, sphere phi 0.531 eV
conduction edge phi_c: depletion 4.087, planar 4.092, sphere 0.228 eV
  planar depletion phi_c/(Eg+mu) 2.67
valence edge phi_v: planar -0.360, sphere -0.286 eV
edge biases, sphere: 0.216 V and -1.818 V
gap excess: planar 4.452 eV, sphere 0.514 eV
apparent gap, sphere 2.034 eV
  coarser-mesh shift of excess 1.4 meV
  tunnelling exponent of bent layer 19.34, exp(-) 4.0e-09
  300 K planar: phi_c 4.114, phi_v -0.404 eV
  nonparabolic planar phi_v -0.332 eV
  exchange lowering of band edge 11 meV
  mean donor spacing 21.5 nm
--- N = 1e19 cm^-3: mu 0.2526 eV, V0 1.1309 eV
at +1.0 V: U 1.683 eV, depletion phi 0.377 eV, W 7.2 nm
  C_s 1.534 uF/cm2, phi/U 0.224, dphi/dU 0.366
  planar degenerate phi 0.442 eV, sphere phi 0.319 eV
conduction edge phi_c: depletion 0.041, planar 0.123, sphere 0.094 eV
  planar depletion phi_c/(Eg+mu) 0.02
valence edge phi_v: planar -0.276, sphere -0.224 eV
edge biases, sphere: -0.159 V and -1.997 V
gap excess: planar 0.399 eV, sphere 0.318 eV
apparent gap, sphere 1.838 eV
  coarser-mesh shift of excess 1.2 meV
  tunnelling exponent of bent layer 4.80, exp(-) 8.2e-03
  300 K planar: phi_c 0.124, phi_v -0.277 eV
  nonparabolic planar phi_v -0.235 eV
  exchange lowering of band edge 49 meV
  mean donor spacing 4.6 nm
--- neglected effects, 1e17 cm^-3 unless stated
phi_c for R = 10 nm 0.159 eV, R = 50 nm 0.360 eV
phi_c with conical shank (half-angle 15 deg) 0.230 eV
accumulated sheet density (planar) 6.02e+12 cm^-2
surface field at valence edge (planar) 0.87 MV/cm
one-subband level 0.330 eV, filling 0.215 eV
one-subband phi_v -0.533 eV
ALL CHECKS PASSED
```
